**Vincent–Phatak matching against screened Coulomb scattering**

The program finds the ordinary phase D of a potential cut at radius R from a momentum-space K-matrix equation, then converts it to the phase δ relative to Coulomb functions. Here k is the wave number, z the charge product, η = z/k, l the angular momentum and P the momentum limit, all in atomic units. It asserts that the converted phases agree with direct radial integration within 3×10⁻⁶ rad for z = ±1 and l = 0, 1, 2. Further assertions cover the error factor a², the P⁻³ edge error, the short-range tail shift and the leading 1/R remainders of sharp and smooth renormalisation. In the output, matching at 6 bohr leaves errors of at most about 2×10⁻⁷ rad. For z = −1 and l = 0, sharp or smooth screening with an analytic phase subtracted still has an error of about 0.02 rad at R = 40 bohr. Subtracting the computed phase of the screened point potential reduces the smooth-screening error there to 2×10⁻⁸ rad.

## Check in Python

```python
"""Vincent-Phatak matching for Coulomb plus short-range scattering.

Result under test: cut the whole potential at radius R, find its ordinary
phase D from a momentum-space K-matrix equation, and match at R to Coulomb
functions.  The Coulomb-modified phase delta follows at finite R:
  tan(delta) = W[F, u] / W[u, G],  u = F0 + tan(D) G0,  W[a,b] = a b' - a' b.
F, G are Coulomb functions; F0, G0 are their free counterparts.
Atomic units: mass 1, energy k^2/2, Coulomb potential z/r, eta = z/k.
Model: V(r) = z erf(r/b)/r + A exp(-r^2/b^2).
Short-range part: V_s(r) = -z erfc(r/b)/r + A exp(-r^2/b^2).
Smooth screening multiplies the Coulomb part by exp(-(r/R)^n).
All phases are in radians and are defined modulo pi.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.special import (erf, erfc, gamma, loggamma, spherical_jn,
                           spherical_yn)

CORE_WIDTH = 1.0
CORE_HEIGHT = 1.0
WAVE_NUMBER = 1.0
SCREEN_POWER = 4


def full_potential(r, z):
    return (z * erf(r / CORE_WIDTH) / r
            + CORE_HEIGHT * np.exp(-(r / CORE_WIDTH) ** 2))


def short_range(r, z):
    return (-z * erfc(r / CORE_WIDTH) / r
            + CORE_HEIGHT * np.exp(-(r / CORE_WIDTH) ** 2))


def screened_potential(r, z, radius):
    return (z * erf(r / CORE_WIDTH) / r * np.exp(-(r / radius) ** SCREEN_POWER)
            + CORE_HEIGHT * np.exp(-(r / CORE_WIDTH) ** 2))


def screened_point(r, z, radius):
    return z / r * np.exp(-(r / radius) ** SCREEN_POWER)


def phase_difference(a, b):
    """Difference of two phases modulo pi, between -pi/2 and pi/2."""
    return (a - b + np.pi / 2) % np.pi - np.pi / 2


def wronskian(a, b):
    return a[0] * b[1] - a[1] * b[0]


def match_phase(solution, regular, irregular):
    return np.arctan(wronskian(regular, solution)
                     / wronskian(solution, irregular))


def combine(phase, regular, irregular):
    """Unit-amplitude solution and its radial derivative."""
    return np.cos(phase) * regular + np.sin(phase) * irregular


def free_basis(l, k, r):
    x = k * r
    j, dj = spherical_jn(l, x), spherical_jn(l, x, derivative=True)
    y, dy = spherical_yn(l, x), spherical_yn(l, x, derivative=True)
    return (np.array([x * j, k * (j + x * dj)]),
            np.array([-x * y, -k * (y + x * dy)]))


@lru_cache(maxsize=None)
def coulomb_values(l, eta, x):
    f = [float(mp.re(mp.coulombf(m, eta, x))) for m in (l, l + 1)]
    g = [float(mp.re(mp.coulombg(m, eta, x))) for m in (l, l + 1)]
    slope = (l + 1) / x + eta / (l + 1)
    ladder = np.sqrt(1 + (eta / (l + 1)) ** 2)
    df = slope * f[0] - ladder * f[1]
    dg = slope * g[0] - ladder * g[1]
    assert abs(df * g[0] - f[0] * dg - 1) < 1e-8
    return f[0], df, g[0], dg


def coulomb_basis(l, k, r, z):
    f, df, g, dg = coulomb_values(l, float(z / k), float(k * r))
    return np.array([f, k * df]), np.array([g, k * dg])


@lru_cache(maxsize=None)
def legendre_rule(count):
    return np.polynomial.legendre.leggauss(count)


def node_count(r_max, p_max):
    return int(0.8 * r_max * p_max) + 60


def momentum_phase(potential, l, k, r_max, p_max):
    """Ordinary phase of a potential that vanishes beyond r_max."""
    x, weight = legendre_rule(node_count(r_max, p_max))
    r, wr = r_max * (x + 1) / 2, r_max * weight / 2
    q, wq = p_max * (x + 1) / 2, p_max * weight / 2
    points = np.append(q, k)
    bessel = spherical_jn(l, points[:, None] * r[None, :])
    v_matrix = (bessel * (wr * r ** 2 * potential(r))) @ bessel.T
    inverse = wq / (k ** 2 - q ** 2)
    pole_integral = np.log((p_max + k) / (p_max - k)) / (2 * k)
    propagator = 4 / np.pi * np.append(
        q ** 2 * inverse, k ** 2 * (pole_integral - inverse.sum()))
    system = np.eye(len(points)) - v_matrix * propagator[None, :]
    k_column = np.linalg.solve(system, v_matrix[:, -1])
    return np.arctan(-2 * k * k_column[-1])


def radial_solution(potential, l, k, r_end, origin_charge=0.0):
    """Regular solution and derivative at r_end by direct integration."""
    start = 1e-4
    slope = origin_charge / (l + 1)
    initial = [1 + slope * start, ((l + 1) + (l + 2) * slope * start) / start]

    def equation(r, y):
        return [y[1], (2 * potential(r) + l * (l + 1) / r ** 2 - k ** 2) * y[0]]

    result = solve_ivp(equation, (start, r_end), initial, method="DOP853",
                       rtol=1e-11, atol=1e-11)
    assert result.success
    return result.y[:, -1]


def convert_phase(cut_phase, l, k, radius, z):
    inner = combine(cut_phase, *free_basis(l, k, radius))
    return match_phase(inner, *coulomb_basis(l, k, radius, z))


k = WAVE_NUMBER
hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"wave number k = {k:.3f} bohr^-1; energy = {k**2/2:.3f} hartree")
print(f"energy = {k**2/2*hartree_ev:.4f} eV")
print(f"core width b = {CORE_WIDTH:.2f} bohr; A = {CORE_HEIGHT:.2f} hartree")

# Converted phases against direct integration of the uncut problem.
match_radius, p_sharp, reference_radius = 6.0, 40.0, 12.0
print(f"matching radius = {match_radius:.1f} bohr; P = {p_sharp:.1f} bohr^-1")
print(f"momentum nodes = {node_count(match_radius, p_sharp)}")
print(f"reference matching radius = {reference_radius:.1f} bohr")
reference = {}
for z in (-1.0, 1.0):
    print(f"z = {z:+.0f}, eta = {z/k:+.3f}; phases in rad:")
    for l in range(3):
        solution = radial_solution(lambda r: full_potential(r, z),
                                   l, k, reference_radius)
        exact = match_phase(solution,
                            *coulomb_basis(l, k, reference_radius, z))
        reference[z, l] = exact
        cut = momentum_phase(lambda r: full_potential(r, z),
                             l, k, match_radius, p_sharp)
        converted = convert_phase(cut, l, k, match_radius, z)
        error = phase_difference(converted, exact)
        # The sharp edge limits accuracy through its P^-3 momentum tail.
        assert abs(error) < 3e-6
        free_wave = combine(cut, *free_basis(l, k, match_radius))
        coulomb_wave = combine(converted,
                               *coulomb_basis(l, k, match_radius, z))
        scale = np.array([1.0, 1 / k])
        factor = (np.sum((scale * coulomb_wave) ** 2)
                  / np.sum((scale * free_wave) ** 2))
        step = 1e-4
        numerical = phase_difference(
            convert_phase(cut + step, l, k, match_radius, z),
            convert_phase(cut - step, l, k, match_radius, z)) / (2 * step)
        assert abs(numerical / factor - 1) < 1e-5
        print(f" l={l}: cut {cut:+.6f}, converted {converted:+.6f}, "
              f"reference {exact:+.6f}")
        print(f"      error {error:+.1e} rad; error factor a^2 {factor:.4f}")

z, l = -1.0, 0
eta = z / k
delta = reference[z, l]
sigma = loggamma(l + 1 + 1j * eta).imag
print(f"Coulomb phase sigma_0 for z=-1 = {sigma:+.6f} rad")

# Momentum truncation caused by the sharp edge.
edge_solution = radial_solution(lambda r: full_potential(r, z),
                                l, k, match_radius)
edge_phase = match_phase(edge_solution, *free_basis(l, k, match_radius))
edge_wave = combine(edge_phase, *free_basis(l, k, match_radius))[0]
print("truncation error of cut phase, z=-1, l=0, R=6 bohr:")
for p_max in (10.0, 20.0, 40.0):
    actual = phase_difference(
        momentum_phase(lambda r: full_potential(r, z),
                       l, k, match_radius, p_max), edge_phase)
    predicted = (-4 * full_potential(match_radius, z) ** 2 * edge_wave ** 2
                 / (3 * np.pi * k * p_max ** 3))
    if p_max >= 20:
        assert abs(actual / predicted - 1) < 0.15
    print(f" P={p_max:.0f} bohr^-1: actual {actual:+.3e}, "
          f"law {predicted:+.3e} rad")

# Effect of matching before the short-range potential has died away.
early_radius = 2.5
early_cut = momentum_phase(lambda r: full_potential(r, z),
                           l, k, early_radius, p_sharp)
early_phase = convert_phase(early_cut, l, k, early_radius, z)
nodes, weights = legendre_rule(24)
tail_end = 6.0
tail_r = early_radius + (tail_end - early_radius) * (nodes + 1) / 2
tail_w = (tail_end - early_radius) * weights / 2
tail_u = np.array([combine(early_phase, *coulomb_basis(l, k, r, z))[0]
                   for r in tail_r])
tail_law = -2 / k * np.sum(tail_w * short_range(tail_r, z) * tail_u ** 2)
tail_actual = phase_difference(delta, early_phase)
assert abs(tail_actual / tail_law - 1) < 0.05
print(f"tail shift at R={early_radius:.1f} bohr: actual {tail_actual:+.4e}, "
      f"law {tail_law:+.4e} rad")

# Leading remainder when a sharp cut is only renormalised.
deviations = []
for ell in (0, 1):
    sigma_l = loggamma(ell + 1 + 1j * eta).imag
    for radius in (100.0, 100.8, 101.6):
        outer = combine(reference[z, ell], *coulomb_basis(ell, k, radius, z))
        sharp = match_phase(outer, *free_basis(ell, k, radius))
        limit = sigma_l - eta * np.log(2 * k * radius) + reference[z, ell]
        actual = phase_difference(sharp, limit)
        theta = k * radius - ell * np.pi / 2 + limit
        law = (eta ** 2 + eta * np.sin(2 * theta)) / (2 * k * radius)
        assert abs(actual - law) < 5 / (k * radius) ** 2
        deviations.append(abs(actual))
        if ell == 0:
            print(f"sharp remainder R={radius:.1f} bohr: actual "
                  f"{actual:+.5f}, law {law:+.5f} rad")
assert max(deviations) > 0.004

# Comparison of methods at the same cutoff or screening radius.
p_sweep, p_smooth, extent = 20.0, 12.0, 2.2
print(f"comparison z=-1, l=0, n={SCREEN_POWER}; errors in rad:")
print(f"P = {p_sweep:.0f} (sharp), {p_smooth:.0f} (smooth) bohr^-1; "
      f"smooth range {extent:.1f} R")
difference_errors = []
for radius in (10.0, 20.0, 40.0):
    cut = momentum_phase(lambda r: full_potential(r, z),
                         l, k, radius, p_sweep)
    matched_error = phase_difference(
        convert_phase(cut, l, k, radius, z), delta)
    assert abs(matched_error) < 3e-6
    logarithm = sigma - eta * np.log(2 * k * radius)
    sharp_error = phase_difference(cut - logarithm, delta)

    r_max = extent * radius
    smooth = momentum_phase(lambda r: screened_potential(r, z, radius),
                            l, k, r_max, p_smooth)
    if radius == 10.0:
        check = radial_solution(lambda r: screened_potential(r, z, radius),
                                l, k, r_max)
        check_phase = match_phase(check, *free_basis(l, k, r_max))
        assert abs(phase_difference(smooth, check_phase)) < 1e-7
    point = radial_solution(lambda r: screened_point(r, z, radius),
                            l, k, r_max, origin_charge=z)
    point_phase = match_phase(point, *free_basis(l, k, r_max))
    analytic = logarithm + eta * np.euler_gamma / SCREEN_POWER
    analytic_error = phase_difference(smooth - analytic, delta)
    remainder = (eta ** 2 * 2 ** (1 / SCREEN_POWER)
                 * gamma(1 - 1 / SCREEN_POWER) / (2 * k * radius))
    if radius >= 20:
        assert abs(analytic_error - remainder) < 2 / (k * radius) ** 2
    difference_error = phase_difference(smooth - point_phase, delta)
    difference_errors.append(abs(difference_error))
    print(f" R={radius:.0f} bohr: raw cut phase {cut:+.6f} rad; nodes "
          f"{node_count(radius, p_sweep)} sharp, "
          f"{node_count(r_max, p_smooth)} smooth")
    print(f"  Vincent-Phatak {matched_error:+.1e}; "
          f"sharp renormalised {sharp_error:+.5f}")
    print(f"  smooth, analytic phase {analytic_error:+.5f} "
          f"(law {remainder:+.5f})")
    print(f"  smooth, computed point phase {difference_error:+.2e}")
assert difference_errors[-1] < difference_errors[0] / 10
assert difference_errors[-1] < 1e-5

print("OK")
```

It prints:

```
wave number k = 1.000 bohr^-1; energy = 0.500 hartree
energy = 13.6057 eV
core width b = 1.00 bohr; A = 1.00 hartree
matching radius = 6.0 bohr; P = 40.0 bohr^-1
momentum nodes = 252
reference matching radius = 12.0 bohr
z = -1, eta = -1.000; phases in rad:
 l=0: cut -1.443191, converted -1.140759, reference -1.140759
      error -1.6e-07 rad; error factor a^2 0.8741
 l=1: cut -1.389365, converted -0.309253, reference -0.309253
      error -9.5e-10 rad; error factor a^2 1.1612
 l=2: cut +1.550735, converted -0.049557, reference -0.049557
      error -1.6e-07 rad; error factor a^2 0.8536
z = +1, eta = +1.000; phases in rad:
 l=0: cut +0.432374, converted -0.029630, reference -0.029630
      error -3.4e-09 rad; error factor a^2 0.8224
 l=1: cut +1.146610, converted -0.006546, reference -0.006546
      error -4.6e-08 rad; error factor a^2 0.9127
 l=2: cut -1.457373, converted -0.000696, reference -0.000696
      error -2.2e-07 rad; error factor a^2 1.2262
Coulomb phase sigma_0 for z=-1 = +0.301640 rad
truncation error of cut phase, z=-1, l=0, R=6 bohr:
 P=10 bohr^-1: actual -1.159e-05, law -1.151e-05 rad
 P=20 bohr^-1: actual -1.429e-06, law -1.438e-06 rad
 P=40 bohr^-1: actual -1.793e-07, law -1.798e-07 rad
tail shift at R=2.5 bohr: actual -1.6627e-04, law -1.6637e-04 rad
sharp remainder R=100.0 bohr: actual +0.00002, law +0.00000 rad
sharp remainder R=100.8 bohr: actual +0.00520, law +0.00520 rad
sharp remainder R=101.6 bohr: actual +0.00974, law +0.00982 rad
comparison z=-1, l=0, n=4; errors in rad:
P = 20 (sharp), 12 (smooth) bohr^-1; smooth range 2.2 R
 R=10 bohr: raw cut phase -0.906866 rad; nodes 220 sharp, 271 smooth
  Vincent-Phatak -6.1e-08; sharp renormalised +0.07811
  smooth, analytic phase +0.06628 (law +0.07286)
  smooth, computed point phase +4.22e-06
 R=20 bohr: raw cut phase -0.290984 rad; nodes 380 sharp, 482 smooth
  Vincent-Phatak -7.6e-08; sharp renormalised +0.00085
  smooth, analytic phase +0.03467 (law +0.03643)
  smooth, computed point phase +3.19e-07
 R=40 bohr: raw cut phase +0.422877 rad; nodes 700 sharp, 904 smooth
  Vincent-Phatak -5.6e-09; sharp renormalised +0.02156
  smooth, analytic phase +0.01776 (law +0.01822)
  smooth, computed point phase +2.00e-08
OK
```
